**Entropy of a two-dimensional argon gas**

The program evaluates $S/(Nk)=2+\ln(a/\lambda^2)$, where $S/N$ is the in-plane translational entropy per atom, $k$ is Boltzmann's constant, $a$ is the area per atom and $\lambda$ is the thermal wavelength. For argon at 300 K and $a=1$ nm² it prints $10.277k$. It asserts that an explicit sum over levels agrees with $A/\lambda^2$ for a box of area $A$, and that a numerical temperature derivative for 10,000 atoms agrees with the entropy formula once the Stirling correction is included. At a much higher density, $\lambda^2/a=0.5$, an integral over Bose occupations is compared with the expected quantum correction; the same correction formula gives about $10^{-9}k$ for argon at 1 nm² per atom. Further assertions test the pair-force formula by random sampling at low density, the corrugation formula by quadrature, the normal-vibration entropy by a level sum, and the coverage by equality of chemical potentials. With rough model parameters, pair forces change the entropy by $-0.204k$ and corrugation by $-0.019k$. The estimated coverage at 1 Torr is $1.3\times10^{-4}$ nm$^{-2}$, far below the reference density of one atom per nm².

## Program and output

```python
"""
Result under test: the in-plane translational entropy per atom of a
two-dimensional ideal gas is S/(N k) = 2 + ln(a/lambda^2), where a is the
area per atom, lambda^2 = 2 pi hbar^2/(m k T), m the atomic mass, T the
temperature and k the Boltzmann constant. For argon at 300 K and
a = 1 nm^2 it is about 10.3. Neglected effects are sized as well.
Working units: nm, eV, K; masses in electron masses; entropies in k.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln

# Inputs
temperature = 300.0          # K
area_per_atom = 1.0          # nm^2
mass_u = 39.95               # average atomic mass of argon, u
core = 0.34                  # hard-core diameter, nm (rough)
well_edge = 0.51             # outer edge of pair attraction, nm (rough)
well_depth = 0.010           # depth of pair attraction, eV (rough)
corrugation = 0.010          # lateral barrier, eV (rough)
vib_quantum = 0.005          # normal vibration quantum, eV (rough)
binding = 0.10               # depth of surface well, eV (rough)
pressure = 1.0               # Torr

k_ev = const.k / const.e
hbar2_me = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
mass = mass_u * const.atomic_mass / const.m_e
kT = k_ev * temperature


def lambda_squared(T):
    return 2 * np.pi * hbar2_me / (mass * k_ev * T)


def ideal_entropy(area, T):
    return 2 + np.log(area / lambda_squared(T))


lam2 = lambda_squared(temperature)
lam = np.sqrt(lam2)
S_ideal = ideal_entropy(area_per_atom, temperature)


# One-atom partition function from the levels of a periodic square
def level_sum(side, T):
    n_max = int(5 * side / np.sqrt(lambda_squared(T))) + 1
    n = np.arange(-n_max, n_max + 1)
    energy = (2 * np.pi * n / side)**2 * hbar2_me / (2 * mass)
    return np.sum(np.exp(-energy / (k_ev * T)))**2


box_side = 10.0
q_sum = level_sum(box_side, temperature)
q_formula = box_side**2 / lam2
assert abs(q_sum / q_formula - 1) < 1e-9


# Entropy of N atoms from a numerical temperature derivative of T ln Z
def finite_entropy(N, T, step=0.5):
    side = np.sqrt(N * area_per_atom)

    def t_log_z(temp):
        return temp * (np.log(level_sum(side, temp)) - gammaln(N + 1) / N)
    return (t_log_z(T + step) - t_log_z(T - step)) / (2 * step)


N_large = 10000
S_finite = finite_entropy(N_large, temperature)
stirling_shift = -np.log(2 * np.pi * N_large) / (2 * N_large)
# The tolerance covers the finite-difference error and next Stirling term.
assert abs(S_finite - S_ideal - stirling_shift) < 1e-5
assert abs(S_ideal - 10.3) < 0.05


# Bose gas: entropy from occupation numbers, at a density where the
# quantum correction is large enough to be resolved
def bose_integrals(x):
    z = 1 - np.exp(-x)

    def occupation(u):
        return z * np.exp(-u) / (1 - z * np.exp(-u))

    def entropy_density(u):
        n = occupation(u)
        return (1 + n) * np.log1p(n) - n * np.log(n)
    count = quad(occupation, 0, 60, epsabs=1e-11, limit=200)[0]
    entropy = quad(entropy_density, 0, 60, epsabs=1e-11, limit=200)[0]
    return count, entropy / x


x_test = 0.5
bose_count, bose_S = bose_integrals(x_test)
bose_excess = bose_S - (2 - np.log(x_test))
assert abs(bose_count - x_test) < 1e-8
# The next term of the expansion is of order 1e-5 at this density.
assert abs(bose_excess - x_test**2 / 72) < 3e-5
degeneracy = lam2 / area_per_atom
bose_shift = degeneracy**2 / 72

# Pair forces: entropy change from the pair average
x_well = well_depth / kT
ring = np.pi / 2 * (well_edge**2 - core**2)
pair_area = (np.pi * core**2 / 2
             - ring * (np.exp(x_well) * (1 - x_well) - 1))
S_pair = -pair_area / area_per_atom


# Direct sampling of a few interacting atoms in a periodic square
def sampled_excess(N, area, samples, seed):
    rng = np.random.default_rng(seed)
    side = np.sqrt(N * area)
    pos = rng.random((samples, N, 2)) * side
    allowed = np.ones(samples, dtype=bool)
    contacts = np.zeros(samples)
    for i in range(N):
        for j in range(i):
            sep = pos[:, i] - pos[:, j]
            sep -= side * np.round(sep / side)
            r2 = np.sum(sep**2, axis=1)
            allowed &= r2 > core**2
            contacts += (r2 > core**2) & (r2 < well_edge**2)
    weight = allowed * np.exp(x_well * contacts)
    mean_energy = -x_well * np.sum(weight * contacts) / np.sum(weight)
    return (np.log(np.mean(weight)) + mean_energy) / N


N_few = 6
few_factor = (N_few - 1) / N_few
dilute_area = 10.0
S_dilute = sampled_excess(N_few, dilute_area, 400000, 1)
S_dilute_formula = -few_factor * pair_area / dilute_area
# The tolerance covers sampling noise and terms of second order in density.
assert abs(S_dilute - S_dilute_formula) < 1e-3
S_few = sampled_excess(N_few, area_per_atom, 400000, 2)
S_few_formula = few_factor * S_pair


# Corrugation: Boltzmann average over one period; two equal directions
def lateral(theta):
    return corrugation / (2 * kT) * (1 - np.cos(theta))


config = quad(lambda t: np.exp(-lateral(t)), 0, 2 * np.pi)[0]
moment = quad(lambda t: lateral(t) * np.exp(-lateral(t)), 0, 2 * np.pi)[0]
S_corr = 2 * (np.log(config / (2 * np.pi)) + moment / config)
S_corr_formula = -(corrugation / kT)**2 / 8
# The next term is below one per cent for this barrier.
assert abs(S_corr / S_corr_formula - 1) < 0.01

# Normal vibration: entropy from level probabilities
x_vib = vib_quantum / kT
levels = np.arange(2000)
boltzmann = np.exp(-x_vib * (levels + 0.5))
q_vib = boltzmann.sum()
prob = boltzmann / q_vib
occupied = prob[prob > 0]
S_vib = -np.sum(occupied * np.log(occupied))
S_vib_formula = 1 - np.log(x_vib)
# Quantum correction to the high-temperature form is about x_vib^2/24.
assert abs(S_vib - S_vib_formula) < 0.003

# Coverage in equilibrium with the gas
gas_density = pressure * const.torr / (const.k * temperature) * 1e-27
well_width = np.sqrt(2 * np.pi * kT * hbar2_me / mass) / vib_quantum
coverage = gas_density * np.exp(binding / kT) * well_width
mu_gas = kT * np.log(gas_density * lam**3)
mu_surface = kT * np.log(coverage * lam2 / q_vib) - binding
# Classical and quantum oscillator sums differ by about x_vib^2/24.
assert abs((mu_gas - mu_surface) / kT) < 0.003
pressure_needed = pressure / (coverage * area_per_atom)
S_reactor = ideal_entropy(1 / coverage, temperature)

print(f"temperature: {temperature:.0f} K")
print(f"area per atom: {area_per_atom:.1f} nm^2")
print(f"argon mass: {mass_u:.2f} u")
print(f"argon mass in electron masses: {mass:.0f}")
print(f"hbar^2/m_e: {hbar2_me:.6f} eV nm^2")
print(f"thermal energy kT: {kT:.6f} eV")
print(f"lambda squared: {lam2:.4e} nm^2")
print(f"thermal wavelength lambda: {lam:.5f} nm")
print(f"a/lambda^2: {area_per_atom / lam2:.1f}")
print(f"ln(a/lambda^2): {np.log(area_per_atom / lam2):.4f}")
print(f"IDEAL ENTROPY PER ATOM: {S_ideal:.4f} k")
print(f"ideal entropy per atom: {S_ideal * k_ev:.4e} eV/K")
print(f"ideal molar entropy: {S_ideal * const.R:.2f} J/(mol K)")
print(f"T times entropy per atom: {S_ideal * kT:.4f} eV")
print(f"test box side: {box_side:.0f} nm")
print(f"one-atom level sum in box: {q_sum:.2f}")
print(f"A/lambda^2 for box: {q_formula:.2f}")
print(f"atoms in finite-N test: {N_large}")
print(f"finite-N entropy per atom: {S_finite:.5f} k")
print(f"predicted Stirling shift: {stirling_shift:.2e} k")
print(f"degeneracy lambda^2/a: {degeneracy:.3e}")
print(f"Bose entropy shift for argon: {bose_shift:.1e} k")
print(f"Bose test density x: {x_test:.1f}")
print(f"Bose test shift, integral: {bose_excess:.6f} k")
print(f"Bose test shift, x^2/72: {x_test**2 / 72:.6f} k")
print(f"pair core diameter (rough): {core:.2f} nm")
print(f"pair well outer edge (rough): {well_edge:.2f} nm")
print(f"pair well depth (rough): {well_depth:.3f} eV")
print(f"d(TB)/dT: {pair_area:.4f} nm^2")
print(f"pair-force entropy change: {S_pair:.3f} k")
print(f"dilute test area per atom: {dilute_area:.0f} nm^2")
print(f"six atoms, dilute, sampled: {S_dilute:.4f} k")
print(f"six atoms, dilute, pair law: {S_dilute_formula:.4f} k")
print(f"six atoms, 1 nm^2 each, sampled: {S_few:.3f} k")
print(f"six atoms, 1 nm^2 each, pair law: {S_few_formula:.3f} k")
print(f"lateral barrier (rough): {corrugation:.3f} eV")
print(f"corrugation change, quadrature: {S_corr:.4f} k")
print(f"corrugation change, formula: {S_corr_formula:.4f} k")
print(f"ideal + pair + corrugation: {S_ideal + S_pair + S_corr:.2f} k")
print(f"normal vibration quantum (rough): {vib_quantum:.3f} eV")
print(f"normal vibration entropy, levels: {S_vib:.3f} k")
print(f"normal vibration entropy, formula: {S_vib_formula:.3f} k")
print(f"surface binding (rough): {binding:.2f} eV")
print(f"gas pressure: {pressure:.1f} Torr")
print(f"gas number density: {gas_density:.3e} nm^-3")
print(f"effective well width: {well_width:.4f} nm")
print(f"Boltzmann factor exp(D/kT): {np.exp(binding / kT):.1f}")
print(f"coverage at gas pressure: {coverage:.2e} nm^-2")
print(f"pressure for 1 atom/nm^2: {pressure_needed:.1e} Torr")
print(f"ideal entropy at that coverage: {S_reactor:.1f} k")
print("verified")
```

It prints:

```
temperature: 300 K
area per atom: 1.0 nm^2
argon mass: 39.95 u
argon mass in electron masses: 72824
hbar^2/m_e: 0.076200 eV nm^2
thermal energy kT: 0.025852 eV
lambda squared: 2.5431e-04 nm^2
thermal wavelength lambda: 0.01595 nm
a/lambda^2: 3932.2
ln(a/lambda^2): 8.2770
IDEAL ENTROPY PER ATOM: 10.2770 k
ideal entropy per atom: 8.8560e-04 eV/K
ideal molar entropy: 85.45 J/(mol K)
T times entropy per atom: 0.2657 eV
test box side: 10 nm
one-atom level sum in box: 393222.38
A/lambda^2 for box: 393222.38
atoms in finite-N test: 10000
finite-N entropy per atom: 10.27641 k
predicted Stirling shift: -5.52e-04 k
degeneracy lambda^2/a: 2.543e-04
Bose entropy shift for argon: 9.0e-10 k
Bose test density x: 0.5
Bose test shift, integral: 0.003459 k
Bose test shift, x^2/72: 0.003472 k
pair core diameter (rough): 0.34 nm
pair well outer edge (rough): 0.51 nm
pair well depth (rough): 0.010 eV
d(TB)/dT: 0.2037 nm^2
pair-force entropy change: -0.204 k
dilute test area per atom: 10 nm^2
six atoms, dilute, sampled: -0.0169 k
six atoms, dilute, pair law: -0.0170 k
six atoms, 1 nm^2 each, sampled: -0.179 k
six atoms, 1 nm^2 each, pair law: -0.170 k
lateral barrier (rough): 0.010 eV
corrugation change, quadrature: -0.0186 k
corrugation change, formula: -0.0187 k
ideal + pair + corrugation: 10.05 k
normal vibration quantum (rough): 0.005 eV
normal vibration entropy, levels: 2.645 k
normal vibration entropy, formula: 2.643 k
surface binding (rough): 0.10 eV
gas pressure: 1.0 Torr
gas number density: 3.219e-05 nm^-3
effective well width: 0.0825 nm
Boltzmann factor exp(D/kT): 47.9
coverage at gas pressure: 1.27e-04 nm^-2
pressure for 1 atom/nm^2: 7.9e+03 Torr
ideal entropy at that coverage: 19.2 k
verified
```
